# Linear-in-Temperature Conductivity from Friedel Oscillations in Two Dimensions: test program

```python
"""
Result under test: in a 2D electron gas with short-range impurities and
hbar/tau << kT << E_F, the interaction correction to the conductivity is
    delta sigma = (e^2/(pi hbar)) (kT tau/hbar) [1 + 3 F/(1+F)],
where F = F_0^sigma is the spin Landau parameter, tau the transport time and
E_F the Fermi energy.  The 1 is the singlet (Coulomb) channel, the rest is the
three triplet channels.  Equivalently delta rho/rho = -(kT/E_F)[...].
nu = density of states of both spins, Pi = static density response,
D = screened interaction, v = Fermi velocity.
Dimensionless tests use hbar = k_B = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.special import j0, j1, y0, y1, expit

# ---------------------------------------------------------------- Friedel
# Units k_F = 1, E_F = 1, so v = 2.  friedel_closed is -2 pi dn/(u nu).


def friedel_closed(r, mu=1.0):
    z = np.sqrt(mu) * r
    return -np.pi * mu * (j0(z) * y0(z) + j1(z) * y1(z))


def friedel_from_lindhard(r):
    """Integral of q Pi(q)/nu J0(qr) dq with the zero-temperature Pi."""
    inside = 2 * j1(2 * r) / r
    nodes, weights = np.polynomial.legendre.leggauss(60)
    s = (nodes + 1) * np.sqrt(2.0) / 2        # q = 2 + s^2 removes the cusp
    q = 2 + s**2
    near = np.sum(weights * np.sqrt(2.0) / 2 * 2 * s * q
                  * (1 - np.sqrt(1 - 4 / q**2)) * j0(q * r))
    nodes, weights = np.polynomial.legendre.leggauss(8)
    edges = np.arange(4.0, 2000.0, 0.25)
    q = edges[:, None] + 0.125 * (nodes + 1)
    # 1 - sqrt(1-y) written as y/(1+sqrt(1-y)) to avoid cancellation
    tail = (4 / q**2) / (1 + np.sqrt(1 - 4 / q**2))
    far = np.sum(0.125 * weights * q * tail * j0(q * r))
    return inside + near + far


r_test = 6.0
friedel_num = friedel_from_lindhard(r_test)
friedel_ref = friedel_closed(r_test)
# tolerance: the integral is cut at q = 2000 k_F
assert abs(friedel_num - friedel_ref) < 1e-3 * abs(friedel_ref)

z_grid = np.arange(-24.0, 24.01, 0.2)
z_weight = 0.2 / (4 * np.cosh(z_grid / 2)**2)     # -df/dz
r_far = (24 * np.pi + np.pi / 2) / 2
t_far = 0.01
damped = np.sum(z_weight * friedel_closed(r_far, 1 + t_far * z_grid))
X = np.pi * t_far * r_far                        # 2 pi T r / v
damped_ref = np.sin(2 * r_far) / r_far**2 * X / np.sinh(X)
# tolerance: next order in 1/(k_F r) and in T/E_F
assert abs(damped / damped_ref - 1) < 0.02

# ------------------------------------------------ Hartree scattering rate


def backscatter_average(t):
    """Thermal and angular transport average of Pi(q,T)/nu, T = t E_F."""
    theta = (np.arange(100) + 0.5) * np.pi / 100
    nodes, weights = np.polynomial.legendre.leggauss(80)
    a = (nodes + 1) * np.pi / 4
    wa = weights * np.pi / 4
    total = 0.0
    for z, w in zip(z_grid, z_weight):
        energy = 1 + t * z
        arg = energy * np.outer(np.sin(theta / 2)**2, np.sin(a)**2)
        pi_q = expit((1 - arg) / t) @ (wa * np.sin(a))
        total += w * energy * np.mean((1 - np.cos(theta)) * pi_q)
    return total


hartree_slopes = []
for t in (0.02, 0.04):
    loss = (1 - backscatter_average(t)) / t
    hartree_slopes.append(loss)
    assert abs(loss - 1) < 1e-5

# --------------------------------------------------- exchange of spin labels
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eye = np.eye(2)
lhs = np.einsum('ab,cd->abcd', eye, eye)
rhs = 0.5 * (np.einsum('ad,cb->abcd', eye, eye)
             + np.einsum('kad,kcb->abcd', pauli, pauli))
assert np.allclose(lhs, rhs)

# ------------------------------------------- diagrams from Green functions
# Frequencies in units of 2 pi T.  Energies are integrated on xi = 3 tan(phi).
n_phi = 600
phi = (np.arange(n_phi) + 0.5) * np.pi / n_phi - np.pi / 2
xi = 3 * np.tan(phi)
w_xi = 3 / np.cos(phi)**2 * np.pi / n_phi
angle = (np.arange(160) + 0.5) * 2 * np.pi / 160
cosine = np.cos(angle)


def line_averages(eps, boson, vq):
    """Energy integrals of G, G G', G^2 G', averaged over direction."""
    g1 = 1 / (1j * eps - xi)
    g2 = 1 / (1j * (eps + boson) - xi[:, None] - vq * cosine)
    pair = (w_xi * g1) @ g2
    triple = (w_xi * g1**2) @ g2
    return np.sum(w_xi * g1), pair.mean(), (cosine * pair).mean(), triple.mean()


def kernel(boson, S):
    return 2 / (S * (S + boson)) - boson / S**3


def diagram_sum(boson, external, vq):
    total = 0
    reach = boson + external + 2
    for sign in (1, -1):
        for n in range(-reach, reach):
            g, p, pc, tr = line_averages(n + 0.5, sign * boson, vq)
            h, s, sc, ur = line_averages(n + 0.5 + external, sign * boson, vq)
            total += p * s - pc * sc + tr * h + g * ur
    return total / (2 * np.pi)                    # T = 1/(2 pi)


diagram_error = 0.0
for boson, external, vq in ((3, 1, 2.0), (2, 0, 3.0), (1, 2, 1.5)):
    expected = (4 * np.pi * max(boson - external, 0)
                * kernel(boson, np.hypot(boson, vq)))
    err = abs(diagram_sum(boson, external, vq) - expected)
    diagram_error = max(diagram_error, err)
assert diagram_error < 1e-7

# ------------------------------- linear-T coefficient with dynamic screening
# x = v q in units of a cutoff energy Lambda; the bare interaction dies beyond.
du = 0.1
x = np.exp(np.arange(np.log(1e-6), np.log(6.0), du))


def momentum_integral(boson, interaction):
    om = boson[:, None]
    S = np.sqrt(om**2 + x**2)
    polarization = x**2 / (S * (S + om))          # equals 1 - boson/S
    return (kernel(om, S) * interaction(polarization)) @ (x**2 * du)


def matsubara_sum(T, interaction):
    boson = 2 * np.pi * T * np.arange(1, int(30 / (2 * np.pi * T)) + 1)
    d = 1e-3
    slope = (momentum_integral(boson * np.exp(d), interaction)
             - momentum_integral(boson * np.exp(-d), interaction)) / (2 * d)
    return 2 * T * np.sum(slope)


def channel_slope(interaction, T=1 / 4000):
    """Coefficient c in delta rho/rho = -c T/E_F; T^2 part extrapolated away."""
    s1, s2, s4 = (matsubara_sum(k * T, interaction) for k in (1, 2, 4))
    return 0.5 * (2 * (s2 - s1) / T - (s4 - s2) / (2 * T))


def short_range(F):
    return lambda pol: 1 / (np.exp(x**2) / F + pol)


static_slope = channel_slope(lambda pol: np.exp(-x**2) + 0 * pol)
coulomb_slope = channel_slope(lambda pol: 1 / (x * np.exp(x**2) + pol))
F_values = (-0.5, -0.3, -0.2, 1.0)
triplet_slopes = [channel_slope(short_range(F)) for F in F_values]
# tolerance: remainders of order (T/Lambda) times logarithms
assert abs(static_slope - 1) < 0.01
assert abs(coulomb_slope - 1) < 0.02
for F, c in zip(F_values, triplet_slopes):
    assert abs(c - F / (1 + F)) < 0.01
totals = [coulomb_slope + 3 * c for c in triplet_slopes]
assert totals[0] < 0 and totals[1] < 0 and totals[2] > 0 and totals[3] > 0

# Contact repulsion nu V = 1 to first order: Friedel road against diagrams.
friedel_road = (2 - 1) * hartree_slopes[0]        # Hartree minus exchange
channel_road = -((1 - 0.5) + 3 * (-0.5)) * static_slope
assert abs(friedel_road - channel_road) < 0.01

# ------------------------------------------------------ GaAs electron layer
hbar, kB, e = const.hbar, const.k, const.e
mass = 0.067 * const.m_e
eps_r = 12.9
density = 5e14                                    # m^-2
mobility = 100.0                                  # m^2/Vs
temp = 0.6                                        # K
F0 = -0.35
kF = np.sqrt(2 * np.pi * density)
vF = hbar * kF / mass
EF = (hbar * kF)**2 / (2 * mass)
tau = mobility * mass / e
sigma = density * e * mobility
ballistic = kB * temp * tau / hbar
triplet = 3 * F0 / (1 + F0)
bracket = 1 + triplet
unit = e**2 / (np.pi * hbar)
dsigma = unit * ballistic * bracket
assert abs(dsigma / sigma / (kB * temp / EF * bracket) - 1) < 1e-9
rho = 1 / sigma
drho = -rho * dsigma / sigma
thermal_length = hbar * vF / (2 * np.pi * kB * temp)

# Sizes of neglected effects
bohr = 4 * np.pi * const.epsilon_0 * eps_r * hbar**2 / (mass * e**2)
kappa = 2 / bohr                                  # Thomas-Fermi wave number
rs = 1 / (np.sqrt(np.pi * density) * bohr)
th = (np.arange(400) + 0.5) * np.pi / 400
q_th = 2 * kF * np.sin(th / 2)
F_estimate = -0.5 * np.mean(kappa / (kappa + q_th))


def range_factor(distance):
    """Backscattering strength over transport average, charged impurities."""
    def strength(q):
        return np.exp(-2 * q * distance) / (q + kappa)**2
    return strength(2 * kF) / np.mean((1 - np.cos(th)) * strength(q_th))


def phonon_rate(T, width, deform, h14, rho_m, u_l, u_t):
    """Phonon momentum relaxation rate, square well, zero-width screening."""
    dqz = 0.02 / width
    qz = (np.arange(2000) + 0.5) * dqz
    a = qz * width / 2
    form = (np.sin(a) / a / (1 - (a / np.pi)**2))**2
    q = q_th[:, None]
    Q = np.sqrt(q**2 + qz**2)
    A_l = 4.5 * q**4 * qz**2 / Q**6
    A_t = (8 * q**2 * qz**4 + q**6) / (2 * Q**6)  # both transverse modes
    total = 0
    for u, c2 in ((u_l, (deform * e)**2 + (e * h14)**2 * A_l / Q**2),
                  (u_t, (e * h14)**2 * A_t / Q**2)):
        y = np.minimum(hbar * u * Q / (kB * T), 200.0)
        total = total + c2 * hbar * Q / (2 * rho_m * u) * y / (
            2 * np.sinh(y / 2)**2)
    screen = (q_th / (q_th + kappa))**2
    inner = (total @ form) * 2 * dqz / (2 * np.pi)
    return mass / hbar**3 * np.mean((1 - np.cos(th)) * screen * inner)


well, deform, h14 = 20e-9, 8.0, 1.2e9
rho_m, u_l, u_t = 5300.0, 5200.0, 3000.0
ph_rate = phonon_rate(temp, well, deform, h14, rho_m, u_l, u_t)
int_rate = abs(dsigma / sigma) / tau
log_size = e**2 / (2 * np.pi**2 * hbar) * np.log(EF / (kB * temp))

# ---------------------------------------------------------------- output
print(f"Friedel integral at kF r=6, Lindhard: {friedel_num:.6f} kF^2")
print(f"Friedel integral at kF r=6, Bessel form: {friedel_ref:.6f} kF^2")
print(f"thermal damping, far point kF r: {r_far:.3f}; T/EF: {t_far}")
print(f"damped amplitude, numeric / formula: {damped / damped_ref:.4f}")
print(f"Hartree loss slope, T/EF=0.02: {hartree_slopes[0]:.6f}")
print(f"Hartree loss slope, T/EF=0.04: {hartree_slopes[1]:.6f}")
print(f"largest diagram-sum error: {diagram_error:.1e}")
print(f"static exchange slope, nu V=1: {static_slope:.4f}")
print(f"screened Coulomb singlet slope: {coulomb_slope:.4f}")
for F, c, tot in zip(F_values, triplet_slopes, totals):
    print(f"F={F:5.2f}: one triplet {c:.4f}, F/(1+F) {F/(1+F):.4f},"
          f" total {tot:.4f}")
print(f"contact HF slope, Friedel road: {friedel_road:.4f}")
print(f"contact HF slope, channel road: {channel_road:.4f}")
print("GaAs electron layer, rough typical inputs")
print(f"density: {density / 1e4:.1e} cm^-2")
print(f"mobility: {mobility * 1e4:.1e} cm^2/Vs")
print(f"mass: {mass / const.m_e:.3f} m_e; permittivity: {eps_r}")
print(f"temperature: {temp} K; chosen F0sigma: {F0}")
print(f"Fermi wave number: {kF * 1e-9:.4f} nm^-1")
print(f"Fermi energy: {EF / e * 1e3:.3f} meV = {EF / kB:.2f} K")
print(f"transport time: {tau * 1e12:.2f} ps")
print(f"hbar/(kB tau): {hbar / kB / tau:.3f} K")
print(f"kT tau/hbar: {ballistic:.3f}; kT/EF: {kB * temp / EF:.4f}")
print(f"thermal length hbar v/(2 pi kT): {thermal_length * 1e9:.0f} nm")
print(f"mean free path: {vF * tau * 1e9:.0f} nm")
print(f"singlet: 1; triplet sum: {triplet:.4f}; bracket: {bracket:.4f}")
print(f"e^2/(pi hbar): {unit * 1e6:.2f} uS")
print(f"Drude conductivity: {sigma * 1e3:.3f} mS")
print(f"singlet part of change: {unit * ballistic * 1e6:.1f} uS")
print(f"triplet part of change: {unit * ballistic * triplet * 1e6:.1f} uS")
print(f"conductivity change: {dsigma * 1e6:.1f} uS"
      f" = {100 * dsigma / sigma:.2f} %")
print(f"resistivity: {rho:.2f} ohm; change: {drho:.3f} ohm")
print("Sizes of neglected effects")
print(f"rs: {rs:.2f}; screened-exchange F0sigma, zero width: {F_estimate:.3f}")
print(f"hbar v kappa/(kT): {hbar * vF * kappa / (kB * temp):.0f}")
print(f"phonon inputs: well {well * 1e9:.0f} nm, D {deform} eV,"
      f" h14 {h14 / 1e8:.0f} MV/cm")
print(f"density {rho_m / 1e3} g/cm3, sound {u_l / 1e3}, {u_t / 1e3} km/s")
print(f"acoustic phonon rate, zero-width screening: {ph_rate:.2e} s^-1")
print(f"interaction change of 1/tau: {int_rate:.2e} s^-1")
print(f"phonon / interaction: {ph_rate / int_rate:.3f}")
print(f"charged impurities in zero-width layer, slope factor: {range_factor(0):.3f}")
print(f"charged impurities 40 nm away, factor: {range_factor(40e-9):.1e}")
print(f"e^2/(2 pi^2 hbar) ln(EF/kT): {log_size * 1e6:.1f} uS")
print(f"log scale without triplets / conductivity change: {log_size / abs(dsigma):.3f}")
print(f"next order (kT/EF)^2: {100 * (kB * temp / EF)**2:.3f} %")
print("every check passed")
```

It prints:

```
Friedel integral at kF r=6, Lindhard: -0.015732 kF^2
Friedel integral at kF r=6, Bessel form: -0.015731 kF^2
thermal damping, far point kF r: 38.485; T/EF: 0.01
damped amplitude, numeric / formula: 0.9997
Hartree loss slope, T/EF=0.02: 1.000000
Hartree loss slope, T/EF=0.04: 1.000000
largest diagram-sum error: 1.1e-16
static exchange slope, nu V=1: 1.0000
screened Coulomb singlet slope: 1.0006
F=-0.50: one triplet -0.9999, F/(1+F) -1.0000, total -1.9993
F=-0.30: one triplet -0.4286, F/(1+F) -0.4286, total -0.2851
F=-0.20: one triplet -0.2500, F/(1+F) -0.2500, total 0.2506
F= 1.00: one triplet 0.5000, F/(1+F) 0.5000, total 2.5006
contact HF slope, Friedel road: 1.0000
contact HF slope, channel road: 1.0000
GaAs electron layer, rough typical inputs
density: 5.0e+10 cm^-2
mobility: 1.0e+06 cm^2/Vs
mass: 0.067 m_e; permittivity: 12.9
temperature: 0.6 K; chosen F0sigma: -0.35
Fermi wave number: 0.0560 nm^-1
Fermi energy: 1.786 meV = 20.73 K
transport time: 38.09 ps
hbar/(kB tau): 0.201 K
kT tau/hbar: 2.992; kT/EF: 0.0289
thermal length hbar v/(2 pi kT): 196 nm
mean free path: 3689 nm
singlet: 1; triplet sum: -1.6154; bracket: -0.6154
e^2/(pi hbar): 77.48 uS
Drude conductivity: 8.011 mS
singlet part of change: 231.8 uS
triplet part of change: -374.5 uS
conductivity change: -142.7 uS = -1.78 %
resistivity: 124.83 ohm; change: 2.223 ohm
Sizes of neglected effects
rs: 2.48; screened-exchange F0sigma, zero width: -0.373
hbar v kappa/(kT): 242
phonon inputs: well 20 nm, D 8.0 eV, h14 12 MV/cm
density 5.3 g/cm3, sound 5.2, 3.0 km/s
acoustic phonon rate, zero-width screening: 1.53e+07 s^-1
interaction change of 1/tau: 4.68e+08 s^-1
phonon / interaction: 0.033
charged impurities in zero-width layer, slope factor: 0.880
charged impurities 40 nm away, factor: 1.9e-02
e^2/(2 pi^2 hbar) ln(EF/kT): 43.7 uS
log scale without triplets / conductivity change: 0.306
next order (kT/EF)^2: 0.084 %
every check passed
```
